# Photon bunching in carrier-number fluctuations: solution key

**Problem.** A cold extrinsic photoconductor absorbs thermal light with $B$ photons per mode. Each photon frees an electron with probability $\eta$, and recombination is linear with lifetime $\tau$. Derive the spectrum $S_N$ of the number $N$ of free electrons and the Fano factor $F=\mathrm{Var}\,N/\langle N\rangle$. Evaluate them for antimony-doped silicon viewing a hot source.

## Premises and conventions

Spectra are one-sided: $f\ge 0$, $\omega=2\pi f$. For a stationary quantity with autocovariance $C(s)$,
$$S(f)=4\int_0^\infty C(s)\cos(\omega s)\,ds,\qquad C(s)=\int_0^\infty S(f)\cos(\omega s)\,df .$$

1. The light fills $M$ independent modes, counting each polarisation separately. Its band has width $\Delta\nu$, over which $B$ and $\eta$ are constant.
2. The light is thermal. Each mode has a stationary, circular complex Gaussian amplitude $a(t)$, scaled so that $|a|^2$ is a photon flux.
3. For a given history of the amplitudes, electrons are freed as a Poisson process of rate $I(t)=\eta\sum_m|a_m(t)|^2$. This holds because a thermal state is a Gaussian mixture of coherent states, and a coherent state gives Poissonian absorption.
4. The factor $\eta$ covers the whole path from the source mode to the freed electron. The lossy elements on this path emit no light in the band.
5. The detector is cold enough that thermal ionisation is absent, and the contacts add no fluctuation of $N$.
6. Recombination is linear: each free electron survives a time $u$ with probability $e^{-u/\tau}$, independently of the others.

Premise 6 follows from compensation. Let $N_A$ acceptors be filled by electrons from donors. Neutrality then gives $N_A+N$ ionised donors, and with a capture coefficient $k$ the recombination rate is
$$kN(N_A+N)=\frac{N}{\tau}\left(1+\frac{N}{N_A}\right),\qquad \frac1\tau=kN_A .$$
For $N\ll N_A$ this is $N/\tau$. If $N$ is also small compared with the number of neutral donors, absorption does not depend on $N$.

## Step 1: Fluctuations of the optical rate

In a time $T$ each mode of premise 1 contains $T\Delta\nu$ frequency cells of $B$ photons each. The mean flux per mode is therefore $J=B\Delta\nu$, and the mean generation rate is
$$g_0=\langle I\rangle=M\eta B\,\Delta\nu .$$

The flat band fixes the magnitude of the normalised amplitude correlation $\rho(s)=\langle a^*(t)a(t+s)\rangle/J$:
$$|\rho(s)|=\left|\frac1{\Delta\nu}\int_{-\Delta\nu/2}^{\Delta\nu/2}\cos(2\pi\nu s)\,d\nu\right|=\left|\frac{\sin(\pi\Delta\nu s)}{\pi\Delta\nu s}\right| .$$

Since the amplitudes are jointly Gaussian, we may write
$$a(t+s)=\rho\,a(t)+\sqrt{1-|\rho|^2}\;b,$$
where $b$ is independent of $a(t)$ and has the same distribution. The flux $|a|^2$ is exponentially distributed, so $\langle|a|^4\rangle=2J^2$. The cross terms vanish because $\langle b\rangle=0$. Hence
$$\langle|a(t)|^2|a(t+s)|^2\rangle=2|\rho|^2J^2+(1-|\rho|^2)J^2=J^2(1+|\rho|^2).$$

Subtracting $J^2$ and adding the $M$ independent modes gives
$$C_I(s)=M\eta^2J^2|\rho(s)|^2=\frac{g_0^2}{M}\left[\frac{\sin(\pi\Delta\nu s)}{\pi\Delta\nu s}\right]^2 .$$

This positive covariance is photon bunching. To find its spectrum, use
$$\int_0^{\Delta\nu}\frac{2}{\Delta\nu}\left(1-\frac f{\Delta\nu}\right)\cos(2\pi fs)\,df=\left[\frac{\sin(\pi\Delta\nu s)}{\pi\Delta\nu s}\right]^2 .$$

With $g_0/(M\Delta\nu)=\eta B$ it follows that
$$S_I(f)=2g_0\,\eta B\left(1-\frac f{\Delta\nu}\right)\quad(f<\Delta\nu),\qquad S_I=0\quad(f\ge\Delta\nu).$$

The Poisson events themselves add $2g_0$. For $f\ll\Delta\nu$ the generation source is thus $2g_0(1+\eta B)$.

## Step 2: From generation to carrier number

Fix the history $I(t)$. The electrons alive at time $t$ are a thinned Poisson set, so their number is Poissonian with mean
$$\Lambda(t)=\int_0^\infty I(t-u)e^{-u/\tau}\,du .$$

The numbers at $t$ and $t+s$, with $s\ge0$, share those electrons that are alive at both times. Electrons alive at one time but not at the other form independent Poisson sets. The conditional covariance is therefore the mean number of shared electrons. Averaged over $I$, it is
$$g_0\int_0^\infty e^{-(u+s)/\tau}\,du=g_0\tau e^{-s/\tau}.$$

The law of total covariance adds the covariance of the conditional means:
$$C_N(s)=g_0\tau e^{-s/\tau}+C_\Lambda(s).$$

The first term has the spectrum
$$4g_0\tau\int_0^\infty e^{-s/\tau}\cos(\omega s)\,ds=\frac{4g_0\tau^2}{1+\omega^2\tau^2}.$$

The second belongs to $I(t)$ passed through a linear filter, whose squared response is
$$\left|\int_0^\infty e^{-u/\tau}e^{i\omega u}\,du\right|^2=\frac{\tau^2}{1+\omega^2\tau^2}.$$

Adding the two parts for $f<\Delta\nu$ gives
$$S_N(f)=\frac{4g_0\tau^2}{1+\omega^2\tau^2}\left[1+\frac{\eta B}{2}\left(1-\frac f{\Delta\nu}\right)\right].$$

For $f\ll\Delta\nu$ this becomes
$$\boxed{S_N=\frac{4g_0\tau^2\,(1+\eta B/2)}{1+\omega^2\tau^2}}$$

The numerator is $\tau^2$ times the sum of the generation source $2g_0(1+\eta B)$ and a recombination source $2g_0$. Bunching enters the first source and not the second, which is why $\eta B$ appears halved.

## Step 3: Variance and Fano factor

The mean is $\langle N\rangle=g_0\tau$. The variance is the integral of the full spectrum over $f$. The part without bunching contributes $g_0\tau$. In the bunching part put $y=\omega\tau$ and $x=2\pi\Delta\nu\,\tau$:
$$\mathrm{Var}\,N=g_0\tau\left[1+\frac{\eta B}{2}K(x)\right],$$
$$K(x)=\frac2\pi\int_0^x\frac{1-y/x}{1+y^2}\,dy=\frac2\pi\left[\arctan x-\frac{\ln(1+x^2)}{2x}\right].$$

Define the optical coherence time as $\tau_c=\int_{-\infty}^{\infty}|\rho(s)|^2ds=1/\Delta\nu$, so that $x=2\pi\tau/\tau_c$. For $\tau\gg\tau_c$ the arctangent tends to $\pi/2$ and the logarithmic term to zero. Then $K\to1$ and
$$\boxed{F=\frac{\mathrm{Var}\,N}{\langle N\rangle}=1+\frac{\eta B}{2}}$$

## Step 4: Numerical illustration

A model Si:Sb detector views a blackbody source at 1000 K through a filter centred at 28 µm. The following parameters are assumed:

- Each absorbed photon lifts one electron from a neutral antimony donor into the conduction band, with overall efficiency $\eta=$ 0.4.
- One spatial mode with both polarisations is received, so $M=$ 2; the bandwidth is $\Delta\nu=$ 100 GHz.
- The lifetime is $\tau=$ 10 ns and the detector volume is 0.01 mm³.
- The donor density is 10¹⁵ cm⁻³ and the acceptor density is 10¹³ cm⁻³.

**Occupation.** Planck's law gives $B=1/(e^{h\nu/k_BT}-1)$. At the band centre $h\nu/k_BT=$ 0.514, hence $B=$ 1.49 and $\eta B=$ 0.595. Across the band $B$ changes by 1.2 percent of its central value; the model uses the central value throughout.

**Mean number.** The generation rate is $g_0=M\eta B\Delta\nu=$ 1.19 × 10¹¹ s⁻¹, so $\langle N\rangle=g_0\tau=$ 1190.

**Check of linearity.** The volume holds 1.00 × 10⁸ acceptors, and $\langle N\rangle/N_A=$ 1.2 × 10⁻⁵. The ratio of $\langle N\rangle$ to the number of neutral donors without light is 1.2 × 10⁻⁷. Both conditions for linear recombination and constant absorption are met.

**Check of time scales.** The coherence time is $\tau_c=$ 10.0 ps, so $\tau/\tau_c=$ 1000 and $K=$ 0.99901.

**Result.** The Fano factor is
$$F=1+\frac{\eta B}{2},$$
which equals 1.2977; retaining $K$ gives 1.2975. The standard deviation of $N$ is $\sqrt{F\langle N\rangle}=$ 39.3, compared with 34.5 for Poissonian generation at the same mean rate. The low-frequency plateau of the spectrum is $S_N(0)=4g_0\tau^2F=$ 6.18 × 10⁻⁵ s, that is, per hertz. In this model bunching raises the variance of the carrier number by 29.8 percent above its Poisson value.